**Quasi-Debye loss of a biased paraelectric: response of a (Ba,Sr)TiO₃ varactor**

**Result**

Let the phonon frequencies ω_q of an insulating crystal shift linearly with a small alternating field of angular frequency ω. The phonon occupations then lag behind the field and add the loss

ε″ = Δ ωτ/(1 + ω²τ²),
Δ = Σ_q s_q² n_q(n_q + 1)/(ε₀VkT),
s_q = ħ(dω_q/dE − aω_q).

Here n_q is the Bose–Einstein occupation, V the crystal volume, k the Boltzmann constant and τ the common relaxation time of the occupations. If mode amplitudes decay as exp(−Γt), occupations decay as exp(−2Γt) and τ = 1/(2Γ). The constant a = Σω_q(dω_q/dE)n_q(n_q + 1)/Σω_q²n_q(n_q + 1) removes the mean shift, because phonon collisions conserve energy. Fields vary as exp(−iωt), and ε = ε′ + iε″.

In a non-centrosymmetric crystal dω_q/dE may differ from zero without bias. In a centrosymmetric paraelectric it is proportional to a small bias field E₀. For ωτ ≪ 1 and Δ much smaller than the permittivity, tan δ is then proportional to ω times the relative tunability t, hence to E₀².

**Model varactor**

A (Ba,Sr)TiO₃ film, taken as centrosymmetric and paraelectric, carries a uniform field E₀ = U/d. At fixed phonon occupations it obeys

E = αD + βD³, α = (T − T₀)/(ε₀C).

The permittivity at fixed occupations is ε_f = 1/[ε₀(α + 3βD²)], and t = 1 − ε_f(E₀)/ε_f(0). A soft group of modes, holding a fraction f of the phonon heat capacity c per volume, has ω_q² proportional to α + 3βD². The other modes do not shift. Then

tan δ = rx/(1 + r + x²), x = ωτ, r = Kt(1 − t)², K = 3βTc f(1 − f)/α².

The tunability follows from u + u³ = E₀√(β/α³) and t = 3u²/(1 + 3u²).

Assumed parameters:
- T₀ = 100 K and C = 10⁵ K
- β = 8 × 10⁹ J m⁵/C⁴
- c = 3 J/(cm³ K) and f = 0.002
- τ = 0.5 ps

All are held constant under the changes below. The computed loss is the quasi-Debye part of this model.

**Question**

The reference state is U = 2 V, d = 400 nm, T = 300 K and a frequency of 10 GHz. How does tan δ respond, in sign and size, to each of these single changes?

1. The frequency rises to 20 GHz.
2. The bias rises to 4 V.
3. The film thickness rises to 800 nm at the same voltage.
4. The temperature rises to 320 K.
5. The bias changes sign, or is removed.
6. The bias starts instead at 10 V and rises to 20 V.

**Prediction by reasoning**

At small bias t ≈ 3βE₀²/α³, and K varies as T/α². For small r and x this gives

tan δ ∝ ωTU²/[d²(T − T₀)⁵].

1. The loss rises. The occupations lag further behind the field, and doubling ω gives a factor of about 2.
2. The loss rises. In the small-bias limit, doubling the bias doubles every frequency slope and so quadruples Δ. Saturation keeps the factor below 4.
3. The loss falls. The field is halved, which gives 1/4 by the small-bias law. The reference state is more saturated than the new one, so the factor lies above 1/4.
4. The loss falls. The factor T favours a rise, but the stiffer lattice enters with the fifth power. The estimate is a factor of 0.662.
5. Reversal changes nothing, since Δ contains the squares of the slopes. Without bias the slopes vanish, and so does this loss.
6. The loss falls, although the tunability rises. The product t(1 − t)² peaks at t = 1/3, which the film reaches at 7.23 V. Beyond it, the hardened lattice responds less to the alternating field. For t near 1 the loss varies as U^(−4/3), so a doubling would give a factor of 0.397.

**Calculation**

The reference state has t = 0.0479, K = 0.845, x = 0.0314 and tan δ = 0.00111.

| Change | New t | New tan δ | Factor |
|---|---|---|---|
| 1. Frequency doubled | 0.0479 | 0.00222 | 1.99 |
| 2. Bias doubled | 0.156 | 0.00269 | 2.42 |
| 3. Thickness doubled | 0.0127 | 3.26 × 10⁻⁴ | 0.293 |
| 4. Temperature raised | 0.0367 | 7.77 × 10⁻⁴ | 0.699 |
| 5. Bias reversed | 0.0479 | 0.00111 | 1 |
| 5. Bias removed | 0 | 0 | 0 |
| 6. Strong bias doubled | 0.659 | 0.00191 | 0.588 |

In row 6 the factor refers to the state at 10 V, where t = 0.447 and tan δ = 0.00325. All signs agree with the reasoning. In row 4 the calculated fall is weaker than the estimate, because the warmer film is less saturated. In row 6 it is also weaker than the strong-bias estimate, since t has not yet come near 1.

**Proof of the loss formula**

Add a small field e cos ωt to E₀. At fixed occupations the phonon part of the displacement is −(1/V)Σħ(dω_q/dE)(n_q + ½), the negative field derivative of the phonon energy density. A change δn_q of the occupations therefore adds

δD = −(1/V)Σħ(dω_q/dE)δn_q.

For a field change δE and a temperature change δT, the Bose–Einstein occupation changes by

δn_q* = [n_q(n_q + 1)/(kT)] [−ħ(dω_q/dE)δE + ħω_q δT/T].

Let no heat leave the phonons during a period. Collisions conserve energy, so to first order Σω_qδn_q* = 0. This fixes δT/T = aδE and gives δn_q* = −s_q n_q(n_q + 1)δE/(kT).

Insert this into δD. Since Σω_q s_q n_q(n_q + 1) = 0, the factor ħ(dω_q/dE) may be replaced by s_q. A slow field thus adds Δ to the permittivity.

At finite frequency, d(δn_q)/dt = −(δn_q − δn_q*)/τ. The steady solution is δn_q* at full amplitude times (cos ωt + ωτ sin ωt)/(1 + ω²τ²). The added permittivity is Δ/(1 − iωτ), whose imaginary part is the stated ε″.

**Proof of the varactor formula**

The heat capacity of one mode is (ħω_q)²n_q(n_q + 1)/(kT²). With g_q = d ln ω_q/dE, the sum becomes

Δ = (Tc/ε₀)(⟨g²⟩ − ⟨g⟩²),

where the averages are weighted by heat capacity. With a common g in the soft group and zero elsewhere, the bracket equals f(1 − f)g².

The Landau equation gives g = 3βD/(α + 3βD²)². It also gives t = 3βD²/(α + 3βD²) and 1 − t = α/(α + 3βD²). Hence

r = Δ/ε_f = Kt(1 − t)².

The total permittivity is ε_f[1 + r/(1 − ix)]. The ratio of its imaginary to its real part is rx/(1 + r + x²). At fixed x this increases with r, so the maximum over bias lies where d[t(1 − t)²]/dt = (1 − t)(1 − 3t) = 0, at t = 1/3.

**Why the small-bias law needs no soft-group model**

In a non-magnetic centrosymmetric crystal, inversion and time reversal give ω_q(E) = ω_q(−E). For frequencies with a Taylor series in E, the slope at small bias is proportional to E₀, and Δ to E₀². The permittivity is also even in E, so its leading change, and with it t, is proportional to E₀². For fixed τ, ωτ ≪ 1 and Δ ≪ ε_f, it follows that tan δ ≈ ωτΔ/ε_f ∝ ωt.